# Shubnikov-de Haas Oscillations from the Kubo-Greenwood Formula and Poisson Summation: verification in Python

```python
"""
Shubnikov-de Haas oscillations of a two-dimensional electron gas.

Result under test (spin-degenerate, fixed chemical potential mu, constant width):
  sigma_xx = sigma0/(1+(wc tau)^2) * [1 + 2 sum_s (-1)^s exp(-pi s/(wc tau))
             * (s X/sinh(s X)) * cos(2 pi s mu/(hbar wc))],
  X = 2 pi^2 kT/(hbar wc), sigma0 = n e^2 tau/m, n = m mu/(pi hbar^2).
Symbols: wc = e B/m cyclotron frequency, tau = lifetime,
  Gamma = hbar/(2 tau) Lorentzian half-width of each Landau level,
  eps = E/(hbar wc), gamma = Gamma/(hbar wc) = 1/(2 wc tau).
The reference side is the Kubo-Greenwood sum over Landau levels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

e, hbar, h, kB = const.e, const.hbar, const.h, const.k
meV = 1e-3 * e
mass = 0.1 * const.m_e
mu0 = 20.0 * meV
tau = 1.0e-12
B0, T0 = 1.0, 1.0


def lorentz(x, gamma):
    return gamma / np.pi / (x * x + gamma * gamma)


def kubo_sum(eps, gamma, nmax=1500):
    """Sum over n of (n+1) L_n L_(n+1), level by level."""
    eps = np.atleast_1d(eps)[:, None]
    gamma = np.atleast_1d(gamma)[:, None]
    n = np.arange(nmax + 1.0)
    levels = lorentz(eps - n - 0.5, gamma)
    return (levels[:, :-1] * levels[:, 1:]) @ (n[:-1] + 1.0)


def poisson_dos(eps, gamma, smax=60):
    s = np.arange(1, smax + 1)
    return 1 + 2 * np.sum((-1.0)**s * np.exp(-2 * np.pi * s * gamma)
                          * np.cos(2 * np.pi * s * eps))


def kubo_prefactor(B):
    """Converts the dimensionless level sum into a sheet conductivity."""
    hwc = hbar * e * B / mass
    return 2 * np.pi * hbar * e**2 * (e * B / h) * (hwc / mass) / hwc**2


def sigma_direct(mu, B, T):
    """Thermal average of the explicit Kubo-Greenwood level sum."""
    hwc = hbar * e * B / mass
    t = np.linspace(-35, 35, 401)
    weight = 0.25 / np.cosh(t / 2)**2
    values = kubo_sum((mu + kB * T * t) / hwc, hbar / (2 * tau) / hwc)
    return kubo_prefactor(B) * np.sum(weight * values) * (t[1] - t[0])


def sigma_classical(mu, B):
    density = mass * mu / (np.pi * hbar**2)
    return density * e**2 * tau / mass / (1 + (e * B * tau / mass)**2)


def thermal_factor(B, T, s=1):
    y = s * 2 * np.pi**2 * kB * T / (hbar * e * B / mass)
    return y / np.sinh(y)


def dingle_factor(B, s=1):
    return np.exp(-np.pi * s * mass / (e * B * tau))


def oscillation(mu, B, T, slope_term):
    """Derived series; slope_term adds the small effect of sigma0 ~ E."""
    hwc = hbar * e * B / mass
    s = np.arange(1, 31)
    y = s * 2 * np.pi**2 * kB * T / hwc
    angle = 2 * np.pi * s * mu / hwc
    term = y / np.sinh(y) * np.cos(angle)
    if slope_term:
        term = term + (np.pi * kB * T / mu * (1 - y / np.tanh(y))
                       / np.sinh(y) * np.sin(angle))
    return 2 * np.sum((-1.0)**s * dingle_factor(B, s) * term)


def direct_amplitude(B, T, points=24):
    """First harmonic of the direct conductivity over one period in mu."""
    hwc = hbar * e * B / mass
    mus = mu0 + hwc * (np.arange(points) / points - 0.5)
    ratio = np.array([sigma_direct(m, B, T) / sigma_classical(m, B) for m in mus])
    return -2 * np.mean(ratio * np.cos(2 * np.pi * mus / hwc))


hwc0 = hbar * e * B0 / mass
wct0 = e * B0 * tau / mass
gamma0 = 1 / (2 * wct0)
eps0 = mu0 / hwc0
X0 = 2 * np.pi**2 * kB * T0 / hwc0

# Velocity trace from a grid diagonalization of the Landau-gauge oscillator
size, step = 240, 0.15
index = np.arange(size)
x = (index - (size - 1) / 2) * step
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
sign = np.where(diff % 2 == 0, 1.0, -1.0)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / (2 * step**2)
derivative = np.where(diff == 0, 0.0, sign / (step * safe))
energies, states = np.linalg.eigh(kinetic + np.diag(x**2 / 2))
p_squared = (states.T @ derivative @ states)**2
low = np.arange(50)
assert np.allclose(energies[:50], low + 0.5, atol=1e-6)
assert np.allclose(p_squared[low + 1, low], (low + 1) / 2, atol=1e-6)
eps_grid = 8.3
spectral = lorentz(eps_grid - energies, gamma0)
trace_grid = spectral @ p_squared @ spectral
trace_law = (2 * gamma0 / np.pi / (1 + 4 * gamma0**2)
             * eps_grid * poisson_dos(eps_grid, gamma0))
assert abs(trace_grid / trace_law - 1) < 2e-4

# Exact link between the Kubo sum and the broadened density of states
big = 400000
for eps, gam in ((5.3, 0.3), (2.1, 0.7), (17.6, 0.15)):
    dos = np.sum(lorentz(eps - np.arange(big) - 0.5, gam))
    linked = 2 * gam / np.pi / (1 + 4 * gam**2) * (eps * dos + gam / np.pi)
    assert abs(kubo_sum(eps, gam, big)[0] / linked - 1) < 1e-5

# Leading remainder after Poisson summation, due to the missing levels n < 0
eps_r, gam_r = 5.3, 0.3
scaled = (kubo_sum(eps_r, gam_r, big)[0] * np.pi * (1 + 4 * gam_r**2)
          / (2 * gam_r * eps_r))
remainder = scaled - poisson_dos(eps_r, gam_r)
remainder_law = gam_r * (1 + 4 * gam_r**2) / (12 * np.pi * eps_r**3)
assert abs(remainder / remainder_law - 1) < 0.05

# Fourier transforms that produce the Dingle and thermal factors
for s in (1, 2, 3):
    transform = 2 * quad(lambda u: lorentz(u, gamma0), 0, np.inf,
                         weight='cos', wvar=2 * np.pi * s)[0]
    assert abs(transform - dingle_factor(B0, s)) < 1e-6
    average = quad(lambda t: 0.25 / np.cosh(t / 2)**2 * np.cos(s * X0 * t / np.pi),
                   -60, 60, limit=400, points=[0.0])[0]
    assert abs(average - thermal_factor(B0, T0, s)) < 1e-7

# Drude limit: zero-field Kubo integral over k against a weak-field level sum
k = np.linspace(0, np.sqrt(2 * mass * 10 * mu0) / hbar, 200001)
A_k = lorentz(mu0 - (hbar * k)**2 / (2 * mass), hbar / (2 * tau))
integrand = k / (2 * np.pi) * (hbar * k / mass)**2 / 2 * A_k**2
sigma_zero_field = 2 * np.pi * hbar * e**2 * np.sum(integrand) * (k[1] - k[0])
assert abs(sigma_zero_field / sigma_classical(mu0, 0.0) - 1) < 1e-4
B_weak = 0.05 * mass / (e * tau)
hwc_weak = hbar * e * B_weak / mass
sigma_weak = kubo_prefactor(B_weak) * kubo_sum(mu0 / hwc_weak, 10.0, 100000)[0]
assert abs(sigma_weak * (1 + 0.05**2) / sigma_zero_field - 1) < 1e-4

# Full thermal law against the direct sum
direct = sigma_direct(mu0, B0, T0)
background = sigma_classical(mu0, B0)
law = background * (1 + oscillation(mu0, B0, T0, False))
law_slope = background * (1 + oscillation(mu0, B0, T0, True))
assert abs(law_slope / direct - 1) < 1e-5
assert abs(law / direct - 1) < 5e-3
for B_test, T_test in ((0.7, 0.5), (1.3, 2.0)):
    ratio = sigma_direct(mu0, B_test, T_test) / sigma_classical(mu0, B_test)
    assert abs(ratio - 1 - oscillation(mu0, B_test, T_test, True)) < 2e-5

# Amplitudes at several fields; recovery of lifetime and mass
fields = np.array([0.6, 0.8, 1.0, 1.2])
amp_direct = np.array([direct_amplitude(B, T0) for B in fields])
amp_law = 2 * dingle_factor(fields) * thermal_factor(fields, T0)
assert np.allclose(amp_direct, amp_law, rtol=1e-3)
slope, intercept = np.polyfit(1 / fields,
                              np.log(amp_direct / thermal_factor(fields, T0)), 1)
tau_found = -np.pi * mass / (e * slope)
assert abs(tau_found / tau - 1) < 5e-3
assert abs(np.exp(intercept) / 2 - 1) < 5e-3
amp_hot = direct_amplitude(B0, 2 * T0)
X_found = np.arccosh(amp_direct[2] / amp_hot)
mass_found = X_found * hbar * e * B0 / (2 * np.pi**2 * kB * T0)
assert abs(mass_found / mass - 1) < 5e-3

# Period in inverse field from two successive minima
frequency = mass * mu0 / (e * hbar)
minima = []
for k_min in (16, 17):
    found = minimize_scalar(
        lambda q: sigma_direct(mu0, 1 / q, T0) / sigma_classical(mu0, 1 / q),
        bounds=((k_min - 0.3) / frequency, (k_min + 0.3) / frequency),
        method='bounded', options={'xatol': 1e-7})
    minima.append(found.x)
    assert abs(found.x * frequency - k_min) < 0.03
period_found = minima[1] - minima[0]
assert abs(period_found * frequency - 1) < 5e-3

# Self-consistent Born width for short-range scatterers
z = 0.37 + 0.4j
n_sym = np.arange(-200000, 200000)
assert abs(np.sum(1 / (z - n_sym - 0.5)) + np.pi * np.tan(np.pi * z)) < 1e-4
wct_sc = 0.6
gam_sc = 1 / (2 * wct_sc)
eps_sc = 50 + np.arange(32) / 32
self_energy = np.full(32, -1j * gam_sc)
for _ in range(100):
    self_energy = -gam_sc * np.tan(np.pi * (eps_sc - self_energy))
residual = self_energy + gam_sc * np.tan(np.pi * (eps_sc - self_energy))
assert np.max(np.abs(residual)) < 1e-12
sum_sc = kubo_sum(eps_sc - self_energy.real, -self_energy.imag, 20000)
ratio_sc = sum_sc * np.pi * (1 + 4 * gam_sc**2) / (2 * gam_sc * eps_sc)
dingle_sc = np.exp(-np.pi / wct_sc)
prefactor_sc = -2 * np.mean(ratio_sc * np.cos(2 * np.pi * eps_sc)) / dingle_sc
prefactor_sc_law = 4 * wct_sc**2 / (1 + wct_sc**2)
assert abs(prefactor_sc / prefactor_sc_law - 1) < 0.01

print(f"mass = {mass/const.m_e:.3f} electron masses")
print(f"chemical potential = {mu0/meV:.3f} meV")
print(f"lifetime tau = {tau*1e12:.3f} ps")
print(f"field = {B0:.3f} T, temperature = {T0:.3f} K")
print(f"density n = {mass*mu0/(np.pi*hbar**2):.4e} m^-2")
print(f"cyclotron energy = {hwc0/meV:.4f} meV")
print(f"thermal energy kT = {kB*T0/meV:.5f} meV")
print(f"half-width Gamma = {hbar/(2*tau)/meV:.4f} meV")
print(f"wc tau = {wct0:.4f}, gamma = {gamma0:.4f} (dimensionless)")
print(f"mu/(hbar wc) = {eps0:.4f} (dimensionless)")
print(f"X = {X0:.4f} (dimensionless)")
for s in (1, 2):
    D_s, R_s = dingle_factor(B0, s), thermal_factor(B0, T0, s)
    print(f"harmonic {s}: Dingle {D_s:.5f}, thermal {R_s:.5f}, "
          f"amplitude {2*D_s*R_s:.5f} (dimensionless)")
print(f"cos(2 pi mu/(hbar wc)) = {np.cos(2*np.pi*eps0):.5f} (dimensionless)")
print(f"sigma0 = {sigma_classical(mu0, 0.0)*1e3:.5f} mS")
print(f"classical sigma_xx = {background*1e3:.6f} mS")
print(f"sigma_xx, final law = {law*1e3:.6f} mS")
print(f"sigma_xx, law with slope term = {law_slope*1e3:.6f} mS")
print(f"sigma_xx, direct Kubo sum = {direct*1e3:.6f} mS")
print(f"relative error of final law = {law/direct-1:.2e} (dimensionless)")
print("amplitude of first harmonic at 1 K (dimensionless)")
for B, a_d, a_l in zip(fields, amp_direct, amp_law):
    print(f"  B = {B:.1f} T: Dingle {dingle_factor(B):.5f}, "
          f"thermal {thermal_factor(B, T0):.5f}, law {a_l:.5f}, direct {a_d:.5f}")
print(f"Dingle-plot slope = {slope:.4f} T")
print(f"prefactor from Dingle plot = {np.exp(intercept):.4f} (dimensionless)")
print(f"recovered lifetime = {tau_found*1e12:.4f} ps")
print(f"direct amplitude at 1 T, 2 K = {amp_hot:.5f} (dimensionless)")
print(f"X from amplitude ratio = {X_found:.4f} (dimensionless)")
print(f"recovered mass = {mass_found/const.m_e:.5f} electron masses")
print(f"frequency F = {frequency:.4f} T, period 1/F = {1/frequency:.6f} 1/T")
print(f"minima at B = {1/minima[0]:.5f} T and {1/minima[1]:.5f} T")
print(f"mu/(hbar wc) at minima = {minima[0]*frequency:.4f}, "
      f"{minima[1]*frequency:.4f} (dimensionless)")
print(f"period from minima = {period_found:.6f} 1/T")
print(f"remainder test at eps = {eps_r}, gamma = {gam_r}: "
      f"sum {remainder:.3e}, law {remainder_law:.3e} (dimensionless)")
print(f"self-consistent width at wc tau = {wct_sc}: prefactor "
      f"{prefactor_sc:.4f}, law {prefactor_sc_law:.4f} (dimensionless)")
print("checks complete")
```

Running it gives:

```
mass = 0.100 electron masses
chemical potential = 20.000 meV
lifetime tau = 1.000 ps
field = 1.000 T, temperature = 1.000 K
density n = 8.3546e+15 m^-2
cyclotron energy = 1.1577 meV
thermal energy kT = 0.08617 meV
half-width Gamma = 0.3291 meV
wc tau = 1.7588, gamma = 0.2843 (dimensionless)
mu/(hbar wc) = 17.2760 (dimensionless)
X = 1.4693 (dimensionless)
harmonic 1: Dingle 0.16760, thermal 0.71392, amplitude 0.23930 (dimensionless)
harmonic 2: Dingle 0.02809, thermal 0.31201, amplitude 0.01753 (dimensionless)
cos(2 pi mu/(hbar wc)) = -0.16255 (dimensionless)
sigma0 = 2.35428 mS
classical sigma_xx = 0.575135 mS
sigma_xx, final law = 0.587710 mS
sigma_xx, law with slope term = 0.588526 mS
sigma_xx, direct Kubo sum = 0.588527 mS
relative error of final law = -1.39e-03 (dimensionless)
amplitude of first harmonic at 1 K (dimensionless)
  B = 0.6 T: Dingle 0.05095, thermal 0.42631, law 0.04344, direct 0.04344
  B = 0.8 T: Dingle 0.10723, thermal 0.60059, law 0.12881, direct 0.12881
  B = 1.0 T: Dingle 0.16760, thermal 0.71392, law 0.23930, direct 0.23931
  B = 1.2 T: Dingle 0.22571, thermal 0.78784, law 0.35565, direct 0.35565
Dingle-plot slope = -1.7862 T
prefactor from Dingle plot = 2.0000 (dimensionless)
recovered lifetime = 1.0000 ps
direct amplitude at 1 T, 2 K = 0.10459 (dimensionless)
X from amplitude ratio = 1.4693 (dimensionless)
recovered mass = 0.10000 electron masses
frequency F = 17.2760 T, period 1/F = 0.057884 1/T
minima at B = 1.08009 T and 1.01654 T
mu/(hbar wc) at minima = 15.9949, 16.9949 (dimensionless)
period from minima = 0.057886 1/T
remainder test at eps = 5.3, gamma = 0.3: sum 7.168e-05, law 7.269e-05 (dimensionless)
self-consistent width at wc tau = 0.6: prefactor 1.0594, law 1.0588 (dimensionless)
checks complete
```
